# Conservative Simulation of Travelling Field Domains and Its Time-Step Limits

A layer of n-type GaAs, 10 µm long, carries 5 V. Its mean field, 5 kV/cm, lies beyond the field at which the electron velocity peaks, so electrons in a stronger field move more slowly. If the field rises slightly in one place, electrons pile up behind that place and thin out ahead of it. Their charge raises the field further. The end state is a region of high field, a Gunn domain, travelling with the electrons through a layer whose remaining field has dropped below the velocity peak.

A simulation must follow an instability that is real while suppressing those made by the grid. It must also keep account of charge, because the field of the domain comes from the imbalance between electrons and donors.

## The model

Let $n$ be the electron density, $N$ the uniform donor density, $q>0$ the elementary charge and $\varepsilon$ the permittivity. Electrons drift towards $+x$, and $E>0$ denotes minus the electric field, so that it points along the force on an electron. Gauss's law for the electric field has $q(N-n)$ on the right; the change of sign gives

$$\frac{\partial E}{\partial x}=\frac{q}{\varepsilon}(n-N),\qquad \frac{\partial n}{\partial t}+\frac{\partial F}{\partial x}=0,\qquad F=n\,v(E)-D\frac{\partial n}{\partial x}.$$

The velocity is assumed to follow the local field without delay, and $D$ is constant. The layer is closed into a ring of length $L$ with fixed mean field $\bar E$. This describes a domain in flight and leaves out its birth and absorption at contacts. The velocity curve is

$$v(E)=\frac{\mu E+v_s(E/E_c)^4}{1+(E/E_c)^4},$$

with $\mu=8000$ cm²/Vs, $v_s=10^7$ cm/s, $E_c=4$ kV/cm, $D=200$ cm²/s, $N=10^{15}$ cm⁻³ and $\varepsilon=12.9\,\varepsilon_0$. The transport parameters are rough values for GaAs at 300 K. The velocity peaks at 3.56 kV/cm; at 5 kV/cm its slope is $v'=-2623$ cm²/Vs.

## First fault: charge that does not add up

A naive scheme expands the drift term by the product rule and uses Gauss's law:

$$\frac{\partial (nv)}{\partial x}=v\frac{\partial n}{\partial x}+n v'\frac{q}{\varepsilon}(n-N).$$

The two sides agree in the continuum. If each term on the right is differenced separately, however, the sum over cells need not vanish: $\sum_i v_i(n_i-n_{i-1})$ does not telescope when $v_i$ varies, and nothing makes the second sum cancel it. The total charge then departs from its initial value by an amount set by the truncation error. On a ring the consequence is immediate. Summing the discrete Gauss law around the ring gives a field jump $(qh/\varepsilon)\sum_i(n_i-N)$, so no periodic field exists unless the sum is zero.

The cure is to difference the flux itself. Cell $i$, of width $h$, holds $n_i$; its right-hand face holds $E_i$ and $F_i$. With time step $\Delta t$,

$$n_i^{\rm new}=n_i-\frac{\Delta t}{h}(F_i-F_{i-1}).$$

Each face flux enters twice with opposite signs, so $\sum_i n_i$ is constant. The field follows from the total current density $J$, which is uniform in one dimension:

$$E_i^{\rm new}-E_i=\frac{\Delta t}{\varepsilon}(J-qF_i),\qquad J=q\,\langle F\rangle .$$

The average over faces fixes $J$ because the field changes must sum to zero at constant bias. Subtracting neighbouring faces removes $J$:

$$\Delta E_i-\Delta E_{i-1}=-\frac{q\Delta t}{\varepsilon}(F_i-F_{i-1})=\frac{qh}{\varepsilon}(n_i^{\rm new}-n_i).$$

Thus $E_i-E_{i-1}=(qh/\varepsilon)(n_i-N)$ stays true if it is true initially. After the 30,000 steps of the finer run below, the relative error in electron number was $3\times10^{-16}$ and the largest Gauss residual was $8\times10^{-13}N$, which is rounding error.

## Second fault: centred drift on a coarse grid

The centred flux $v(n_i+n_{i+1})/2-D(n_{i+1}-n_i)/h$ gives $n_{i+1}$ the weight $\Delta t(D/h^2-v/2h)$ in the new $n_i$. This is negative when $P=vh/D>2$, and a dense neighbour can then drive a density below zero.

A better flux comes from solving the transport law between two cell centres with $v$ and $F$ constant. The equation $F=vn-Dn'$ has the solution $n=F/v+Ce^{vx/D}$. Setting $x=0$ and $x=h$ gives $n_i=F/v+C$ and $n_{i+1}=F/v+Ce^P$. Eliminating $C$,

$$F_i=v\,\frac{n_ie^P-n_{i+1}}{e^P-1}
=\frac v2(n_i+n_{i+1})-\frac v2\coth\frac P2\,(n_{i+1}-n_i).$$

The second form uses $e^P/(e^P-1)=\tfrac12(\coth\tfrac P2+1)$ and $1/(e^P-1)=\tfrac12(\coth\tfrac P2-1)$. This is the Scharfetter–Gummel flux. Define

$$A=\frac vh\coth\frac{vh}{2D},\qquad a=A\Delta t,\qquad c=\frac{v\Delta t}{h}.$$

In a locally uniform field the update is

$$n_i^{\rm new}=(1-a)n_i+\frac{a+c}{2}n_{i-1}+\frac{a-c}{2}n_{i+1}.$$

Since $\coth\ge1$, $a\ge c$, and all weights are non-negative when $a\le1$. In a varying field the weight of $n_i$ becomes

$$1-\frac{\Delta t}{h}\left[\frac{v_ie^{P_i}}{e^{P_i}-1}+\frac{v_{i-1}}{e^{P_{i-1}}-1}\right],$$

which must be non-negative instead; the neighbours' weights are positive anyway.

For small $P$, $\coth(P/2)\approx2/P$ and $A\to2D/h^2$, the diffusion rate. For large $P$, $A\to v/h$, the advection rate. Robustness at large $P$ is paid for with numerical diffusion: for short time steps the effective coefficient is $Ah^2/2$, not $D$.

## Third fault: the step that ignores the field

Positive densities do not guarantee a stable simulation, because each density error changes the field, and the field changes the flux. Put $n_i=N+\delta_i$ and $E_i=E_0+e_i$, with small $\delta_i\propto e^{i\theta j}$, where $j$ is the cell number in the exponent. The linearized flux is

$$F_i'=Nv'e_i+\frac v2(\delta_i+\delta_{i+1})-\frac v2\coth\frac P2(\delta_{i+1}-\delta_i).$$

The field dependence of the $\coth$ factor drops out because it multiplies a density difference that is already small. In $(F_i'-F_{i-1}')/h$ the three terms become:

- field term: $Nv'(e_i-e_{i-1})/h=\omega\delta_i$, with $\omega=qNv'/\varepsilon$, by the discrete Gauss law;
- centred term: $v(\delta_{i+1}-\delta_{i-1})/2h=i(v/h)\sin\theta\,\delta_i$, where the prefactor $i$ is the imaginary unit;
- last term: $-\tfrac A2(\delta_{i+1}-2\delta_i+\delta_{i-1})=A(1-\cos\theta)\delta_i$.

For $v'>0$, $\omega=1/\tau_d$ is the dielectric relaxation rate. It acts locally, without grid dispersion. With $r=\omega\Delta t$, one step multiplies the wave by

$$g=1-r-a(1-\cos\theta)-ic\sin\theta .$$

Let $s=1-\cos\theta$, which runs from 0 to 2. Since $\sin^2\theta=s(2-s)$,

$$|g|^2=(1-r-as)^2+c^2s(2-s)$$
$$=(1-r)^2+2s\,[c^2-a(1-r)]+s^2(a^2-c^2).$$

The coefficient of $s^2$ is non-negative, so this quadratic is convex and its maximum lies at an end of the interval:

$$\max|g|=\max\bigl(|1-r|,\;|1-r-2a|\bigr).$$

For $r>0$, the second entry is at most 1 when $r+2a\le2$, which also ensures $r\le2$. Hence the linear stability limit is

$$\boxed{\;\Delta t\left(A+\frac{1}{2\tau_d}\right)\le1\;}$$

It is necessary as well as sufficient when the ring has an even number of cells, because the sawtooth $\theta=\pi$ then fits. The advective and dielectric limits combine by adding rates; taking the smaller of two separate times is not safe. The factor $g$ was compared with one step of the full nonlinear scheme for two uniform states and four wavelengths in each; the largest difference, counting also the semi-implicit variant below, was $3\times10^{-9}$.

Three uniform cases show the regimes:

| Case | $N$ (cm⁻³) | $h$ (nm) | $1/A$ (fs) | $\tau_d$ (fs) | limit (fs) |
|---|---|---|---|---|---|
| layer | $10^{15}$ | 25 | 15.6 | 891 | 15.5 |
| coarse grid | $10^{14}$ | 1000 | 6386 | 10384 | 4884 |
| contact doping | $10^{18}$ | 25 | 15.6 | 0.89 | 1.60 |

The field is 1 kV/cm in the first and third cases and 2 kV/cm in the second. In the layer, diffusion sets the step: $h^2/2D=15.6$ fs, while $h/v=312$ fs. On the coarse grid, $1/A$ is almost equal to $h/v=6391$ fs, yet dielectric relaxation still matters:

$$\frac1{6386}+\frac1{2\times10384}=\frac1{4884}\ {\rm fs}^{-1}.$$

A step chosen from advection alone would be 31% too long. This case illustrates stability, not good resolution: the flux alone has an effective diffusion coefficient of $h^2/(2\times6386\ {\rm fs})\approx780$ cm²/s, nearly four times $D$. At the limiting step, forward Euler distorts the damping further: $r=0.47$ and $c^2-a(1-r)=0.18$, so for long waves $|g|$ rises with $s$, whereas diffusion should make it fall. At contact doping, a step of 10 fs satisfies the positivity condition $a\le1$ in a uniform field but exceeds the stability limit sixfold.

Each limit was tested by starting from weak noise on 64 cells and taking 300 steps. At 0.98 of the limit the noise decayed in all three cases. At 1.02 it grew by factors between $1.5\times10^4$ and $3.7\times10^4$. The order of magnitude is as expected: at $\theta=\pi$, $g=1-2.04=-1.04$, and $1.04^{300}\approx1.3\times10^5$ multiplies the sawtooth's share of the initial noise, typically $1/\sqrt{64}=1/8$. Neighbouring short waves also grow and add to the total.

## When growth is real

Beyond the velocity peak, $\omega<0$, and demanding $|g|\le1$ would forbid the physics. In the continuum a wave of wave number $k$ grows at the rate $|\omega|-Dk^2$. At 5 kV/cm, $1/|\omega|=2.72$ ps, so $|\omega|=3.7\times10^{11}$ s⁻¹. The longest wave on the ring loses only $D(2\pi/L)^2\approx8\times10^9$ s⁻¹ to diffusion, so it grows.

The formula for $\max|g|$ still holds. Its first entry, $1+|r|$, is the discrete version of the growth $e^{|r|}$ of long waves. The second belongs to the sawtooth, which diffusion should damp whenever $D(\pi/h)^2>|\omega|$. It does not exceed the first if $a\le1+|r|$, but that is not enough: for $a>1+|r|/2$ the factor $g=1+|r|-2a$ lies below $-1$ and the sawtooth grows, an instability made by the grid. The condition $r+2a\le2$, read with negative $r$, therefore still applies. The simpler choice $a\le1$ is stricter and also protects positivity in a uniform field. Accuracy asks for $|r|\ll1$: since $\ln(1+|r|)\approx|r|-r^2/2$, the growth rate is too low by a fraction $|r|/2$. For a 10 fs step in the layer, $|r|=0.0037$ and that error is about 0.2%.

## Removing the dielectric limit

With the parameters assumed here, contacts doped at $10^{18}$ cm⁻³ would force steps of 1.6 fs on the whole 25 nm grid, and no cell width would allow more than $2\tau_d=1.8$ fs. The stiff part is the response of the flux to the field, so evaluate that part with the new field:

$$F_i^*=F_i+n_{f}v'_i\,\Delta E_i,\qquad n_f=\tfrac12(n_i+n_{i+1}).$$

Insert $F_i^*$ into the field update and collect $\Delta E_i$:

$$\Delta E_i=\frac{\Delta t}{\varepsilon}\,\frac{J-qF_i}{1+\rho_i},\qquad \rho_i=\frac{q\,n_fv'_i\Delta t}{\varepsilon}.$$

The condition $\sum_i\Delta E_i=0$ now gives

$$J=q\,\frac{\sum_iF_i/(1+\rho_i)}{\sum_i1/(1+\rho_i)}.$$

No matrix has to be solved. Advancing the density with differences of $F_i^*$ preserves both conservation laws by the same subtraction as before.

For a small wave on a uniform state, the response is divided by $1+r$:

$$g=1-\frac{r+as+ic\sin\theta}{1+r}=\frac{1-as-ic\sin\theta}{1+r}.$$

The numerator's squared modulus is again convex in $s$. For $r>0$ the end $s=0$ gives $1/(1+r)<1$. The end $s=2$ requires $|1-2a|\le1+r$, or $2a\le2+r$:

$$\Delta t\left(A-\frac{\omega}{2}\right)\le1 .$$

If $\omega\ge2A$, there is no linear limit. At contact doping $\omega/2A=8.8$, and a uniform ring was stable at 14 fs, 8.8 times the explicit limit, and even at 312 fs. The latter step has $a=20$, so it is stable without being accurate or safe for positivity; $a\le1$ remains the sensible choice. In the layer the change is slight, from 15.5 to 15.7 fs, because diffusion sets that limit. Two limits apply to the contact result. First, for small $P$, $\omega/2A\approx h^2/(4D\tau_d)$, so the gain is large only when the cell is wider than the screening length $\sqrt{D\tau_d}$, here 4.2 nm; at $h=4.2$ nm, $\omega/2A=0.25$ and diffusion sets the step again. Second, the stability is linear. A 1% density error in one 25 nm cell changes the field by 3.5 kV/cm, enough to pass the velocity peak, and at 5 kV/cm a 14 fs step has $|r|\approx5$, far too large to follow the growth there.

The same formula is harmful when $v'<0$. Long waves then grow by $1/(1-|r|)$ per step, which diverges at $|r|=1$. For $N=10^{17}$ cm⁻³, 5 kV/cm and 10 fs, $|r|=0.368$: the true factor is 1.445, the explicit one 1.368 and the implicit one 1.582. The remedy is to replace $v'_i$ by $\max(v'_i,0)$ in both $F_i^*$ and $\rho_i$. Relaxation is then implicit and growth explicit.

These results hold for uniform rings. An abrupt contact junction needs a better transport model as well. The built-in field can reverse there, so $v(E)$ must be made an odd function. Moreover, a saturating velocity with constant $D$ violates the Einstein relation. Zero current requires $|n'|/n=|v|/D$, which tends to $v_s/D=1/(0.2\ \mu{\rm m})$ at high field. The density then cannot fall as steeply as it should, and the built-in field comes out far too large.

The complete step is therefore:

1. Compute $v(E_i)$ and the Scharfetter–Gummel fluxes.
2. Set $\rho_i=0$, or use the clipped slope where contacts are stiff.
3. Find $J$ from the bias condition, then $\Delta E_i$.
4. Add the implicit correction to the flux, if used, and update $n_i$ by flux differences.

The limits were derived for uniform states. In a domain they serve as local estimates, with $N$ in $\omega$ replaced by the local density, and some margin is needed.

## What the domain should look like

A steady domain provides an independent standard for the simulation. Let $n$ and $E$ depend on $x-ut$, with $n=N$, $E=E_r$ and $v=v_r$ outside. Continuity becomes $(F-un)'=0$, so $F-un=N(v_r-u)$, or

$$Dn'=n(v-u)-N(v_r-u).$$

Write $y=n/N$ and divide by Gauss's law, $E'=qN(y-1)/\varepsilon$. Multiplication by $(y-1)/y$ then gives

$$\left(1-\frac1y\right)dy=\kappa\left[(v-u)-\frac{v_r-u}{y}\right]dE,\qquad \kappa=\frac{\varepsilon}{qND}.$$

Integrate from the outside state, where $y=1$:

$$y-\ln y-1=\kappa\int_{E_r}^{E}\left[(v-u)-\frac{v_r-u}{y}\right]dE'.$$

Two branches lead to the peak field $E_p$: accumulation ($y_+>1$) at the rear, where $E$ rises with $x$, and depletion ($y_-<1$) at the front. At the peak $E'=0$, so $y=1$ and the left side vanishes on both. Subtracting the two conditions leaves

$$(v_r-u)\int_{E_r}^{E_p}\left(\frac1{y_-}-\frac1{y_+}\right)dE=0.$$

The integrand is positive, so $u=v_r$: the domain moves at the velocity of the electrons outside it. What remains is the equal-area rule,

$$\int_{E_r}^{E_p}[v(E)-v(E_r)]\,dE=0,$$

and $y-\ln y-1=\kappa\int_{E_r}^{E}(v-v_r)dE'$. This derivation uses constant $D$.

The bias supplies the second condition needed to fix $E_r$ and $E_p$. Changing the integration variable from $x$ to $E$ on each branch,

$$(\bar E-E_r)L=\frac{\varepsilon}{qN}\int_{E_r}^{E_p}(E-E_r)\left[\frac1{y_+-1}+\frac1{1-y_-}\right]dE .$$

On a ring this neglects overlapping tails. Near $E_r$ the density law gives $(y-1)^2\approx\kappa v'(E-E_r)^2$, so the tails decay over $\sqrt{D\tau_d}$. With the 1 kV/cm value of $\tau_d$ this is about 0.13 µm, small beside the several micrometres outside the domain.

For very large domains, $v_r$ approaches $v_s$. The reason is that $v-v_s=(\mu E-v_s)/[1+(E/E_c)^4]$ falls as $E^{-3}$, so the positive area stays finite and must be balanced by $v_r-v_s$ over a long field range. The outside field then tends to $v_s/\mu=1.25$ kV/cm.

## The simulated domain

The run starts with a 10% sinusoidal density ripple and lasts 300 ps; the last 100 ps supply the measurements.

| | $E_p$ (kV/cm) | $E_r$ (kV/cm) | $u$ ($10^7$ cm/s) |
|---|---|---|---|
| travelling-wave theory | 19.28 | 1.682 | 1.335 |
| 50 nm, 40 fs | 19.30 | 1.679 | 1.330 |
| 25 nm, 10 fs | 19.29 | 1.682 | 1.334 |
| semi-implicit, 50 nm, 20 fs | 19.25 | 1.679 | 1.330 |

The sum of the three relative deviations from theory falls from $6.4\times10^{-3}$ to $1.2\times10^{-3}$ between the explicit runs. Two of the error sources can be sized, though they do not account for the whole deviation. For a travelling profile, forward Euler adds $(\Delta t/2)\partial_t^2n=(u^2\Delta t/2)n''$ to the time derivative, lowering $D$ by $u^2\Delta t/2$: 0.9 cm²/s at 10 fs and 3.6 cm²/s at 40 fs. The Scharfetter–Gummel flux raises $D$ by a fraction $P^2/12$ at small $P$, about 0.2% and 0.9% on the two grids at $v=u$. Both scale as $h^2$ when $\Delta t\propto h^2$. They have opposite signs: on the coarser grid the net change in $D$ is about $-0.9\%$, which would lower $u$ by only about 0.05%, against the 0.35% seen in the table. Most of the speed error therefore comes from other truncation terms.

The domain carries $(5.000-1.682)\ {\rm kV/cm}\times10\ \mu{\rm m}=3.32$ V of excess voltage. Treated as a triangle, its base is $2\times3.32\ {\rm V}/(17.6\ {\rm kV/cm})=3.8$ µm. The density reaches $3.06N$ at the rear and falls to $0.17N$ at the front, in theory and in the finer run alike. The current density is $qNv_r=2.14$ kA/cm², against $qNv(\bar E)=3.0$ kA/cm² for the unstable uniform state.

## Beside a real Gunn diode

The length and doping are those of a diode working near 10 GHz. The ring's circulation frequency, $u/L=13.4$ GHz, is not a prediction of the device frequency. The domain occupies roughly a third of the layer, and the cycle also depends on nucleation and absorption at the contacts, which are not modelled here. One assumption under strain is the instantaneous $v(E)$. Transfer between conduction-band valleys takes roughly 1.5 ps, a third of the 4.6 ps in which the field falls at a fixed point as the steep rear of the domain passes, estimated from the steepest gradient. The resulting shift in $E_p$ is not calculated here. Diffusion is also uncertain at high field: doubling $D$ at fixed bias lowers $E_p$ to 16.3 kV/cm and raises $u$ by 5%. Reducing all velocities by 20% at fixed $D$, as a rough model of a hot device, lowers $u$ by 19% and $E_p$ by 5%; if $D$ fell in the same proportion, $\kappa(v-v_r)$ and hence $E_p$ would not change. At the ring's current the dissipation is $1.1\times10^7$ W/cm³. Spread evenly in continuous operation, with heat leaving through one face, it would warm the opposite face by about 12 K relative to the cooled one. This is a scale, not an upper bound: a real diode carries more current while no mature domain is present, its heating is uneven, and the heating of substrate and mount must be added. Breakdown is remote, since $E_p$ is 5% of a rough 400 kV/cm, and the layer is non-degenerate, with a peak density 0.7% of the band's effective density of states. Contact doping is 2.3 times that density. There the mobility is lower than assumed, so the quoted $\tau_d$ is too short and the explicit limit stricter than necessary. The numerical output gives the remaining digits.

## Values computed for the example and the checks

```
Inputs: mobility 8000 cm2/Vs, v_sat 1.0e+07 cm/s, E_c 4.0 kV/cm
D 200 cm2/s, relative permittivity 12.9, N 1e+15 cm^-3
Length 10 um, mean field 5.0 kV/cm, bias 5.0 V
Velocity peak: 2.136e+07 cm/s at 3.559 kV/cm
At mean field: v 1.872e+07 cm/s, dv/dE -2623 cm2/Vs
Growth time 1/|omega| at mean field: 2.72 ps
Largest error of measured amplification factor: 2.8e-09
Explicit time-step limits (times in fs):
layer: N=1e+15 cm^-3, E=1 kV/cm, h=25 nm
  h/v=312.2, h^2/2D=15.6, 1/A=15.61, tau_d=891.14, limit=15.48 fs
  noise gain in 300 steps at 0.98/1.02 of limit: 1.1e-04 / 1.5e+04
coarse grid: N=1e+14 cm^-3, E=2 kV/cm, h=1000 nm
  h/v=6391.0, h^2/2D=25000.0, 1/A=6385.86, tau_d=10384.47, limit=4884.13 fs
  noise gain in 300 steps at 0.98/1.02 of limit: 1.3e-06 / 3.2e+04
contact: N=1e+18 cm^-3, E=1 kV/cm, h=25 nm
  h/v=312.2, h^2/2D=15.6, 1/A=15.61, tau_d=0.89, limit=1.60 fs
  noise gain in 300 steps at 0.98/1.02 of limit: 1.4e-06 / 3.7e+04
Semi-implicit limit, layer: 15.75 fs
Semi-implicit contact run: dt 14.05 fs = 8.8 x explicit limit, stable
Contact omega/(2A): 8.76; also stable at dt 312 fs
N=1e17, 5 kV/cm, dt=10 fs: |r| 0.368; uniform growth per step true/explicit/full-implicit:
  1.445 / 1.368 / 1.582
Domain: E_p kV/cm, E_r kV/cm, speed 1e7 cm/s
  theory: 19.283, 1.6820, 1.3351
  h=50 nm dt=40 fs: 19.298, 1.6786, 1.3304
  h=25 nm dt=10 fs: 19.287, 1.6818, 1.3339
  semi-implicit h=50 nm dt=20 fs: 19.254, 1.6791, 1.3304
Sum of three relative errors, coarse/fine: 6.35e-03 / 1.23e-03
n_max/N theory/fine: 3.059 / 3.061
n_min/N theory/fine: 0.1702 / 0.1696
Current density theory/fine: 2139.1 / 2137.8 A/cm2
Domain excess voltage 3.318 V, triangular base width 3.77 um
Circulation frequency u/L: 13.35 GHz
Fine run: charge error 3.3e-16, Gauss residual/N 8.4e-13
Neglected effects:
  intervalley delay 1.5 ps (rough) / front rise time 4.56 ps = 0.33
  D doubled: E_p 16.28 kV/cm, speed 1.397e7 cm/s
  hot, velocities x0.8: E_p 18.29 kV/cm, speed 1.083e7 cm/s
  heating 1.07e+07 W/cm3, rise inside layer 11.6 K
  E_p / rough breakdown field 400 kV/cm: 0.048
  n_max/N_c 0.0070; contact 1e18/N_c 2.30
  domain base width / device length: 0.38
```
